# Kinetic Inductance of a Two-Dimensional Electron Sheet from the Drude Conductivity: test program

```python
"""
Kinetic inductance per square of a two-dimensional electron sheet.

Result under test (atomic units, time factor exp(-i w t)):
    Z(w) = 1/sigma(w) = R - i w L,   R = m/(n tau),   L = m/n
n: sheet density, m: effective mass, tau: scattering time,
F: in-plane field, K: sheet current, w: angular frequency.
The program also sizes effects absent from this simple model:
band non-parabolicity, energy-dependent scattering, magnetic inductance
and strong-field drift.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# Units
bohr = const.physical_constants["atomic unit of length"][0]
time_unit = const.physical_constants["atomic unit of time"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
ohm_unit = const.hbar / const.e**2
henry_unit = ohm_unit * time_unit

# Chosen inputs, rough values for a gallium nitride channel
density_cm2 = 1e13
mass = 0.2
mobility_cm2 = 1500.0
temperature_K = 300.0
gate_gap_nm = 20.0
alpha_per_eV = 0.2

density_SI = density_cm2 * 1e4
mobility_SI = mobility_cm2 * 1e-4
n = density_SI * bohr**2
tau_SI = mass * const.m_e * mobility_SI / const.e
tau = tau_SI / time_unit
thermal = const.k * temperature_K / const.e / hartree_eV
alpha = alpha_per_eV * hartree_eV

# Derived formulas
L = mass / n
R = mass / (n * tau)
L_pH = L * henry_unit * 1e12
R_ohm = R * ohm_unit
fermi_energy = np.pi * n / mass
fermi_k = np.sqrt(2 * np.pi * n)

# The same results by SI formulas
L_SI_pH = mass * const.m_e / (density_SI * const.e**2) * 1e12
R_SI = 1 / (density_SI * const.e * mobility_SI)
assert abs(L_pH / L_SI_pH - 1) < 1e-7
assert abs(R_ohm / R_SI - 1) < 1e-7
assert abs(L_pH - 71) < 0.5


def impedance_from_motion(omega):
    """Integrate the electron's motion and project out one harmonic."""
    field = 1e-6
    period = 2 * np.pi / omega
    start = np.ceil(30 * tau / period) * period
    samples = 256
    times = start + period * np.arange(samples) / samples

    def acceleration(t, v):
        return -field * np.cos(omega * t) / mass - v / tau

    run = solve_ivp(acceleration, (0, start + period), [0.0],
                    method="DOP853", t_eval=times, rtol=1e-10,
                    atol=1e-14, max_step=period / 20)
    assert run.success
    current = -n * run.y[0]
    amplitude = 2 * np.mean(current * np.exp(1j * omega * times))
    return field / amplitude


parallel_pH = None
motion_L_pH = {}
for f_THz in (0.3, 1.0, 3.0):
    omega = 2 * np.pi * f_THz * 1e12 * time_unit
    Z = impedance_from_motion(omega)
    series_L = -Z.imag / omega
    parallel_L = 1 / (omega * (1 / Z).imag)
    assert abs(series_L / L - 1) < 1e-5
    assert abs(Z.real / R - 1) < 1e-5
    assert abs(parallel_L / (L * (1 + 1 / (omega * tau)**2)) - 1) < 1e-5
    motion_L_pH[f_THz] = series_L * henry_unit * 1e12
    if f_THz == 1.0:
        parallel_pH = parallel_L * henry_unit * 1e12


def band_energy(kx, ky, a):
    """Solve E(1+aE)=k^2/(2m), in a form that also holds for a=0."""
    g = (kx**2 + ky**2) / (2 * mass)
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def displaced_sheet(a, T):
    """Inductance, current and energy gain of a displaced distribution."""
    nodes, weights = np.polynomial.legendre.leggauss(400)
    if T == 0:
        k_max = fermi_k
    else:
        e_max = fermi_energy + 40 * T
        k_max = np.sqrt(2 * mass * e_max * (1 + a * e_max))
    k = k_max * (nodes + 1) / 2
    wk = k_max * weights / 2
    energy = band_energy(k, 0, a)
    if T == 0:
        filling = np.ones_like(k)
    else:
        def excess(mu):
            return np.sum(wk * k * expit((mu - energy) / T)) / np.pi / n - 1
        mu = brentq(excess, -20 * T, fermi_energy + 10 * T, xtol=1e-15)
        filling = expit((mu - energy) / T)
    angles = 2 * np.pi * np.arange(64) / 64
    kx = k[:, None] * np.cos(angles)
    ky = k[:, None] * np.sin(angles)
    measure = (wk * k * filling)[:, None] * (2 * np.pi / 64)
    measure = measure * 2 / (2 * np.pi)**2
    shift = 0.01 * fermi_k
    h = 1e-4
    velocity = (band_energy(kx + shift + h, ky, a)
                - band_energy(kx + shift - h, ky, a)) / (2 * h)
    current = np.sum(measure * velocity)
    gain = np.sum(measure * (band_energy(kx + shift, ky, a)
                             - band_energy(kx, ky, a)))
    return shift / current, current, gain


# Parabolic band: inductance and stored energy, cold and warm
for T in (0, thermal):
    L_band, current, gain = displaced_sheet(0.0, T)
    assert abs(L_band / L - 1) < 1e-6
    assert abs(gain / (0.5 * L * current**2) - 1) < 1e-6

# Non-parabolic band
ratio_cold = displaced_sheet(alpha, 0)[0] / L
ratio_warm = displaced_sheet(alpha, thermal)[0] / L
assert abs(ratio_cold / np.sqrt(1 + 4 * alpha * fermi_energy) - 1) < 1e-4

# Scattering time proportional to energy, with the dc mobility held fixed
mu = fermi_energy + thermal * np.log(-np.expm1(-fermi_energy / thermal))
x, wx = np.polynomial.legendre.leggauss(600)
e_top = fermi_energy + 40 * thermal
E = e_top * (x + 1) / 2
occupation = expit((mu - E) / thermal)
weight = (e_top * wx / 2) * E * occupation * (1 - occupation) / thermal
assert abs(weight.sum() / fermi_energy - 1) < 1e-8
weight = weight / weight.sum()
tau_E = tau * E / np.sum(weight * E)


def spread_ratio(omega):
    sigma = n / mass * np.sum(weight * tau_E / (1 - 1j * omega * tau_E))
    return -(1 / sigma).imag / omega / L


spread_low = spread_ratio(1e-3 / tau)
spread_THz = spread_ratio(2 * np.pi * 1e12 * time_unit)
moment_ratio = np.sum(weight * tau_E**2) / np.sum(weight * tau_E)**2
assert abs(spread_low / moment_ratio - 1) < 1e-4
assert abs(spread_ratio(100 / tau) - 1) < 1e-2

# Magnetic flux between a wide strip and its return plane
gap = gate_gap_nm * 1e-9
magnetic_pH = const.mu_0 * gap * 1e12
half_width = 5e-6
y_nodes, y_weights = np.polynomial.legendre.leggauss(12)
flux = 0.0
for node, wy in zip(y_nodes, y_weights):
    y_nm = gate_gap_nm * (node + 1) / 2
    integral = quad(lambda s: y_nm / (s * s + y_nm * y_nm), 0,
                    half_width * 1e9, points=[y_nm, 10 * y_nm],
                    limit=200)[0]
    one_sheet_field = const.mu_0 / np.pi * integral
    flux += 2 * one_sheet_field * gap * wy / 2
# The finite strip width leaves a correction of order gap/width.
assert abs(flux * 1e12 / magnetic_pH - 1) < 0.01

# Strong-field scale
fermi_speed = fermi_k / mass * bohr / time_unit
field_scale = 0.1 * fermi_speed / mobility_SI
heating_eV_ps = mobility_SI * field_scale**2 * 1e-12

crossover_THz = 1 / (2 * np.pi * tau_SI) * 1e-12
reactance = {f: 2 * np.pi * f * L_pH for f in (0.01, 1.0)}

print(f"Sheet density: {density_cm2:.1e} cm^-2")
print(f"Sheet density, atomic units: {n:.4e}")
print(f"Effective mass: {mass:.2f} electron masses")
print(f"Mobility (rough): {mobility_cm2:.0f} cm^2/Vs")
print(f"Temperature: {temperature_K:.0f} K")
print(f"Gate distance: {gate_gap_nm:.0f} nm")
print(f"Non-parabolicity alpha (rough): {alpha_per_eV:.2f} per eV")
print(f"Atomic unit of inductance: {henry_unit * 1e12:.5f} pH")
print(f"Kinetic inductance, atomic units: {L:.2f} per square")
print(f"Kinetic inductance: {L_pH:.2f} pH per square")
print(f"Kinetic inductance, SI formula: {L_SI_pH:.2f} pH per square")
for f_THz, value in motion_L_pH.items():
    print(f"Series L from motion at {f_THz:.1f} THz: {value:.2f} pH")
print(f"Scattering time: {tau_SI * 1e12:.4f} ps")
print(f"Sheet resistance: {R_ohm:.1f} ohm per square")
print(f"Frequency where reactance equals R: {crossover_THz:.3f} THz")
for f_THz, value in reactance.items():
    print(f"Reactance size at {f_THz:.2f} THz: {value:.2f} ohm per square")
print(f"Parallel-circuit L at 1 THz: {parallel_pH:.1f} pH per square")
print(f"Fermi energy, parabolic, 0 K: {fermi_energy * hartree_eV:.4f} eV")
print(f"Thermal energy kT: {thermal * hartree_eV:.4f} eV")
print(f"L ratio, non-parabolic band, 0 K: {ratio_cold:.4f}")
print(f"L ratio, non-parabolic band, 300 K: {ratio_warm:.4f}")
print(f"L ratio, tau proportional to E, low frequency: {spread_low:.4f}")
print(f"L ratio, tau proportional to E, 1 THz: {spread_THz:.4f}")
print(f"Magnetic inductance with gate: {magnetic_pH:.4f} pH per square")
print(f"Magnetic/kinetic inductance: {magnetic_pH / L_pH:.2e}")
print(f"Fermi speed: {fermi_speed * 100:.3e} cm/s")
print(f"Field for drift of 0.1 Fermi speed: {field_scale * 1e-8:.5f} MV/cm")
print(f"Heating per electron at that field: {heating_eV_ps:.4f} eV/ps")
print("tests ok")
```

Output:

```
Sheet density: 1.0e+13 cm^-2
Sheet density, atomic units: 2.8003e-04
Effective mass: 0.20 electron masses
Mobility (rough): 1500 cm^2/Vs
Temperature: 300 K
Gate distance: 20 nm
Non-parabolicity alpha (rough): 0.20 per eV
Atomic unit of inductance: 0.09937 pH
Kinetic inductance, atomic units: 714.21 per square
Kinetic inductance: 70.97 pH per square
Kinetic inductance, SI formula: 70.97 pH per square
Series L from motion at 0.3 THz: 70.97 pH
Series L from motion at 1.0 THz: 70.97 pH
Series L from motion at 3.0 THz: 70.97 pH
Scattering time: 0.1706 ps
Sheet resistance: 416.1 ohm per square
Frequency where reactance equals R: 0.933 THz
Reactance size at 0.01 THz: 4.46 ohm per square
Reactance size at 1.00 THz: 445.94 ohm per square
Parallel-circuit L at 1 THz: 132.8 pH per square
Fermi energy, parabolic, 0 K: 0.1197 eV
Thermal energy kT: 0.0259 eV
L ratio, non-parabolic band, 0 K: 1.0468
L ratio, non-parabolic band, 300 K: 1.0538
L ratio, tau proportional to E, low frequency: 1.1024
L ratio, tau proportional to E, 1 THz: 1.0502
Magnetic inductance with gate: 0.0251 pH per square
Magnetic/kinetic inductance: 3.54e-04
Fermi speed: 4.588e+07 cm/s
Field for drift of 0.1 Fermi speed: 0.00306 MV/cm
Heating per electron at that field: 0.0140 eV/ps
tests ok
```
